# Gaudin's spanning-tree rule for Matsubara sums, applied at third order: a program that tests the result

```python
"""Gaudin's rule for Matsubara sums, tested on third-order self-energy diagrams.

Claim: T^L * sum over L loop frequencies of prod_e 1/(i w_e - eps_e) equals a sum
over spanning trees. Each line outside the tree (chord) gives h(eps) or h(eps)-1,
h(eps) = 1/(1 - zeta*exp(beta*eps)), zeta = -1 fermion, +1 boson. The choice is
the sign of the regulator time summed around the loop closed by the chord.
Each tree line gives 1/(z - eps), z being its frequency with all chord
frequencies replaced by chord energies. External frequencies stay as they are.
Energies are in eV, beta = 1/T in 1/eV; a diagram D without U^3 is in 1/eV^2.
"""
from itertools import combinations
import numpy as np
from mpmath import mp, mpf, mpc

mp.dps = 60
rng = np.random.default_rng(4)


def decompositions(edges, nv):
    """Yield tree, chords and integer maps: z_tree = inv*ext + cyc*z_chord."""
    inc = np.zeros((nv, len(edges)), int)
    for e, (a, b) in enumerate(edges):
        inc[a, e] += 1
        inc[b, e] -= 1
    red = inc[:-1]
    for tree in combinations(range(len(edges)), nv - 1):
        sub = red[:, list(tree)]
        if abs(np.linalg.det(sub)) < 0.5:
            continue
        inv = np.rint(np.linalg.inv(sub)).astype(int)
        chords = [e for e in range(len(edges)) if e not in tree]
        yield list(tree), chords, inv, -inv @ red[:, chords]


def tree_frequencies(inv, cyc, ext, zc):
    return [sum(int(inv[j, v]) * ext[v] for v in range(inv.shape[1]))
            + sum(int(cyc[j, c]) * zc[c] for c in range(len(zc)))
            for j in range(inv.shape[0])]


def h(e, beta, zeta=-1):
    return 1 / (1 - zeta * mp.exp(beta * e))


def gaudin(edges, nv, eps, ext, beta, tau, zeta=None, rule="correct"):
    """List of (tree, chords, minus-one flags, statistical weight, term)."""
    zeta = zeta or [-1] * len(edges)
    out = []
    for tree, chords, inv, cyc in decompositions(edges, nv):
        weight, flags = mpf(1), []
        for c, l in enumerate(chords):
            loop_time = tau[l] + sum(cyc[j, c] * tau[t] for j, t in enumerate(tree))
            flags.append(bool(loop_time < 0))
            shift = {"correct": mpf(int(loop_time < 0)), "plain": mpf(0),
                     "symmetric": mpf(1) / 2}[rule]
            weight *= h(eps[l], beta, zeta[l]) - shift
        term = mpc(weight)
        z = tree_frequencies(inv, cyc, ext, [eps[l] for l in chords])
        for j, t in enumerate(tree):
            term /= z[j] - eps[t]
        out.append((tree, chords, flags, weight, term))
    return out


def total(terms):
    return sum((t[-1] for t in terms), mpc(0))


def time_integral(edges, eps, nu, beta, zeta, npts=48):
    """Three-vertex diagram from imaginary-time propagators; last vertex at time 0."""
    eps, nu, beta = [float(e) for e in eps], float(nu), float(beta)
    x, w = np.polynomial.legendre.leggauss(npts)
    x, w = (x + 1) / 2, w / 2
    big = beta * x[:, None] * np.ones(npts)
    small = big * x[None, :]
    measure = beta**2 * x[:, None] * w[:, None] * w[None, :]
    result = 0
    for t in ([big, small, 0 * big], [small, big, 0 * big]):
        val = np.exp(-1j * nu * t[0])
        for (a, b), e, s in zip(edges, eps, zeta):
            d = t[b] - t[a]
            occ = 1 / (1 - s * np.exp(beta * e))
            val = val * np.where(d > 0, occ - 1, occ) * np.exp(-e * d)
        result += np.sum(measure * val)
    return result


def frequency_sum(eps, nu, beta, n_in, m_out=150):
    """Particle-particle ladder by explicit truncated Matsubara sums."""
    e, nu, T = [float(v) for v in eps], float(nu), 1 / float(beta)
    om = 2 * np.pi * T * np.arange(-m_out, m_out + 1)
    w = (2 * np.arange(-n_in, n_in) + 1) * np.pi * T

    def pair(a, b):
        return T * np.sum(1 / ((1j * w - a) * (1j * (om[:, None] - w) - b)), axis=1)
    return T * np.sum(pair(e[0], e[1]) * pair(e[2], e[3]) / (1j * (om - nu) - e[4]))


def close(a, b, tol):
    return abs(complex(a) - complex(b)) < tol * max(abs(complex(b)), 1e-30)


def show(z):
    z = complex(z)
    return f"{z.real:+.8f} {z.imag:+.8f}i"


# Graphs: external frequency enters at vertex 0 and leaves at the last vertex.
PP = [(0, 1), (0, 1), (1, 2), (1, 2), (2, 0)]
PH = [(0, 1), (1, 2), (0, 2), (2, 1), (1, 0)]
FOUR = [(0, 1), (1, 0), (1, 2), (2, 3), (3, 0), (0, 2), (3, 1)]

# Algebraic identity at random complex loop frequencies, and number of trees.
for edges, nv in ((PP, 3), (PH, 3), (FOUR, 4)):
    dec = list(decompositions(edges, nv))
    lap = np.zeros((nv, nv))
    for a, b in edges:
        lap[a, a] += 1; lap[b, b] += 1; lap[a, b] -= 1; lap[b, a] -= 1
    assert len(dec) == round(np.linalg.det(lap[:-1, :-1]))
    e_r = [mpf(v) for v in rng.normal(size=len(edges))]
    ext_r = [mpc(0, 0.7)] + [mpc(0)] * (nv - 2)
    tree, chords, inv, cyc = dec[0]
    zc = [mpc(*rng.normal(size=2)) for _ in chords]
    z = dict(zip(chords, zc))
    z.update(zip(tree, tree_frequencies(inv, cyc, ext_r, zc)))
    lhs = mpc(1)
    for e in range(len(edges)):
        lhs /= z[e] - e_r[e]
    rhs = mpc(0)
    for tree, chords, inv, cyc in dec:
        term = mpc(1)
        for l in chords:
            term /= z[l] - e_r[l]
        zt = tree_frequencies(inv, cyc, ext_r, [e_r[l] for l in chords])
        for j, t in enumerate(tree):
            term /= zt[j] - e_r[t]
        rhs += term
    assert abs(lhs - rhs) < mpf(10)**-35 * (1 + abs(lhs))

# Single-line sum with a finite regulator time; truncation error is about 1/N.
n = np.arange(-200000, 200001)
for zeta in (-1, 1):
    freq = (2 * n[:-1] + 1 if zeta < 0 else 2 * n) * np.pi / 5.0
    for t in (0.5, -0.5):
        direct = np.sum(np.exp(1j * freq * t) / (1j * freq - 0.3)) / 5.0
        limit = float(h(0.3, 5, zeta)) - (t < 0)
        assert abs(direct - limit * np.exp(0.3 * t)) < 1e-4

# Worked example: particle-particle ladder.
beta, U = mpf(5), mpf("1.5")
eps = [mpf(s) for s in ("0.3", "0.5", "0.8", "-0.2", "0.1")]
nu = mp.pi / beta
ext = [mpc(0, nu), mpc(0)]
tau = [2, 1, 2, 1, 10]
terms = gaudin(PP, 3, eps, ext, beta, tau)
D = total(terms)
D_time = time_integral(PP, eps, nu, beta, [-1] * 5)
D_freq = 2 * frequency_sum(eps, nu, beta, 4000) - frequency_sum(eps, nu, beta, 2000)
assert close(D_time, D, 1e-10)
assert close(D_freq, D, 1e-5)  # extrapolated truncated sums
D_plain = total(gaudin(PP, 3, eps, ext, beta, tau, rule="plain"))
D_sym = total(gaudin(PP, 3, eps, ext, beta, tau, rule="symmetric"))
assert not close(D_plain, D, 1e-2) and not close(D_sym, D, 1e-2)

# Other diagram, mixed statistics, and arbitrary regulator times.
MIX = [-1, 1, -1, 1, 1]
eps_mix = [mpf(s) for s in ("0.3", "0.5", "-0.4", "0.7", "0.6")]
for edges, en, zs in ((PP, eps, [-1] * 5), (PH, eps, [-1] * 5), (PP, eps_mix, MIX)):
    reference = time_integral(edges, en, nu, beta, zs)
    for _ in range(6):
        val = total(gaudin(edges, 3, en, ext, beta, rng.normal(size=5), zs))
        assert close(val, reference, 1e-10)

# Closed form and two-pole form against the time integral at several frequencies.
f = [h(e, beta) for e in eps]
E, Ep = eps[0] + eps[1], eps[2] + eps[3]
A, B = f[0] + f[1] - 1, f[2] + f[3] - 1
w12 = f[0] * f[1] * (1 - f[4]) + (1 - f[0]) * (1 - f[1]) * f[4]
w34 = f[2] * f[3] * (1 - f[4]) + (1 - f[2]) * (1 - f[3]) * f[4]
R12, R34 = -B * w12 / (E - Ep), -A * w34 / (Ep - E)
for k in (0, 1, -3):
    v = (2 * k + 1) * mp.pi / beta
    x = mpc(eps[4], v)
    closed = (f[0] * f[1] * B / ((E - Ep) * (E - x))
              + f[2] * f[3] * A / ((Ep - E) * (Ep - x))
              + f[4] * A * B / ((x - E) * (x - Ep)))
    poles = R12 / (x - E) + R34 / (x - Ep)
    ref = time_integral(PP, eps, v, beta, [-1] * 5)
    assert close(closed, ref, 1e-9) and close(poles, ref, 1e-9)

# Near resonance: single trees diverge, their sum does not.
delta = mpf("1e-6")
eps_res = eps[:3] + [E - eps[2] + delta, eps[4]]
res_terms = gaudin(PP, 3, eps_res, ext, beta, tau)
D_res = total(res_terms)
largest = max(abs(t[-1]) for t in res_terms)
nB = 1 / mp.expm1(beta * E)
x = mpc(eps[4], nu)
f4r = h(E - eps[2], beta)
D_lim = A * (f[2] + f4r - 1) * ((nB + f[4]) / (x - E)**2
                                - beta * nB * (1 + nB) / (x - E))
eps_exact_res = eps[:3] + [E - eps[2], eps[4]]
assert close(D_lim, time_integral(PP, eps_exact_res, nu, beta, [-1] * 5), 1e-9)
assert close(D_res, D_lim, 1e-4) and largest > 1000 * abs(D_res)

# One Hubbard level: third-order part of the frequency-dependent self-energy at
# fixed Hartree-shifted level, from its four states. The static term u*occ, which
# also has a part of order u^3, is subtracted.
level, u = mpf("0.3"), mpf("1e-10")
occ = h(level, beta)
for _ in range(12):
    bare = level - u * occ
    boltz = [mpf(1), mp.exp(-beta * bare), mp.exp(-beta * bare),
             mp.exp(-beta * (2 * bare + u))]
    Z = sum(boltz)
    occ = (boltz[1] + boltz[3]) / Z
iv = mpc(0, nu)
G = ((boltz[0] + boltz[1]) / (iv - bare) + (boltz[2] + boltz[3]) / (iv - bare - u)) / Z
sigma = iv - bare - 1 / G
second = -total(gaudin([(0, 1), (0, 1), (1, 0)], 2, [level] * 3, [iv], beta, [2, 1, 10]))
exact3 = (sigma - u * occ - u**2 * second) / u**3
split = [level + mpf("1e-15") * k for k in (1, 2, 4, 8, 16)]
atom_pp = total(gaudin(PP, 3, split, ext, beta, tau))
atom_ph = total(gaudin(PH, 3, split, ext, beta, [1.1, 2.3, 0.4, 5.2, 9.7]))
fl = h(level, beta)
assert close(second, fl * (1 - fl) / (iv - level), 1e-12)
assert close(atom_pp + atom_ph, exact3, 1e-7)
assert close(exact3, fl * (1 - fl) * (1 - 2 * fl) / (iv - level)**2, 1e-7)
assert close(atom_ph, beta * fl**2 * (1 - fl)**2 / (iv - level), 1e-7)

print(f"temperature T = {float(1/beta):.3f} eV; U = {float(U):.3f} eV")
print(f"external frequency nu = pi*T = {float(nu):.8f} eV")
for i in range(5):
    print(f"line {i+1}: energy {float(eps[i]):+.3f} eV, f = {float(f[i]):.8f}")
print(f"pair energies E, E' = {float(E):.3f}, {float(Ep):.3f} eV")
print("number of spanning trees =", len(terms))
print("tree lines | chord factors | weight | term in 1/eV^2")
for tree, chords, flags, weight, term in terms:
    fac = " ".join(f"(f{l+1}-1)" if m else f"f{l+1}" for l, m in zip(chords, flags))
    print([t + 1 for t in tree], "|", fac, "|", f"{float(weight):+.8f}", "|", show(term))
print("D, sum over trees        =", show(D), "1/eV^2")
print("D, imaginary-time integral =", show(D_time), "1/eV^2")
print("D, direct frequency sum  =", show(D_freq), "1/eV^2")
print("faulty rule, f everywhere =", show(D_plain), "1/eV^2")
print("faulty rule, f-1/2        =", show(D_sym), "1/eV^2")
print("Sigma_3 = U^3 D          =", show(U**3 * D), "eV")
print(f"pole 1 at {float(E-eps[4]):.3f} eV, residue of D {float(R12):+.8f} 1/eV")
print(f"pole 2 at {float(Ep-eps[4]):.3f} eV, residue of D {float(R34):+.8f} 1/eV")
print(f"near resonance: E'-E = {float(delta):.1e} eV, "
      f"line 4 at {float(eps_res[3]):.6f} eV")
print(f"  largest single tree term, modulus = {float(largest):.4e} 1/eV^2")
print("  sum over trees =", show(D_res), "1/eV^2")
print("  resonant limit =", show(D_lim), "1/eV^2")
print(f"single Hubbard level at {float(level):.3f} eV (with Hartree shift), same T, nu")
print("  particle-particle D =", show(atom_pp), "1/eV^2")
print("  particle-hole D     =", show(atom_ph), "1/eV^2")
print("  sum of both         =", show(atom_pp + atom_ph), "1/eV^2")
print("  from exact states   =", show(exact3), "1/eV^2")
print("OK")
```

Running it gives:

```
temperature T = 0.200 eV; U = 1.500 eV
external frequency nu = pi*T = 0.62831853 eV
line 1: energy +0.300 eV, f = 0.18242552
line 2: energy +0.500 eV, f = 0.07585818
line 3: energy +0.800 eV, f = 0.01798621
line 4: energy -0.200 eV, f = 0.73105858
line 5: energy +0.100 eV, f = 0.37754067
pair energies E, E' = 0.800, 0.600 eV
number of spanning trees = 8
tree lines | chord factors | weight | term in 1/eV^2
[1, 3] | (f2-1) (f4-1) f5 | +0.09383396 | -0.00736602 +0.12401364i
[1, 4] | (f2-1) f3 f5 | -0.00627541 | +0.00049262 -0.00829376i
[1, 5] | (f2-1) f3 f4 | -0.01215152 | +0.04711466 +0.05920603i
[2, 3] | f1 (f4-1) f5 | -0.01852282 | +0.00145405 -0.02448028i
[2, 4] | f1 f3 f5 | +0.00123877 | -0.00009724 +0.00163719i
[2, 5] | f1 f3 f4 | +0.00239871 | -0.00930043 -0.01168727i
[3, 5] | f1 f2 (f4-1) | -0.00372174 | -0.01472233 -0.01321473i
[4, 5] | f1 f2 f3 | +0.00024890 | +0.00098460 +0.00088377i
D, sum over trees        = +0.01855991 +0.12806460i 1/eV^2
D, imaginary-time integral = +0.01855991 +0.12806460i 1/eV^2
D, direct frequency sum  = +0.01855991 +0.12806459i 1/eV^2
faulty rule, f everywhere = +0.02210240 +0.11679141i 1/eV^2
faulty rule, f-1/2        = -0.45221791 -0.55263864i 1/eV^2
Sigma_3 = U^3 D          = +0.06263971 +0.43221801i eV
pole 1 at 0.700 eV, residue of D +0.36873669 1/eV
pole 2 at 0.500 eV, residue of D -0.40013655 1/eV
near resonance: E'-E = 1.0e-06 eV, line 4 at 0.000001 eV
  largest single tree term, modulus = 8.8354e+03 1/eV^2
  sum over trees = +0.04410708 +0.18328965i 1/eV^2
  resonant limit = +0.04410694 +0.18328941i 1/eV^2
single Hubbard level at 0.300 eV (with Hartree shift), same T, nu
  particle-particle D = -0.05402396 +0.29611191i 1/eV^2
  particle-hole D     = -0.06882856 -0.14415420i 1/eV^2
  sum of both         = -0.12285252 +0.15195772i 1/eV^2
  from exact states   = -0.12285252 +0.15195772i 1/eV^2
OK
```
